Dear colleague,

Your gate changes the hopping law of a localised electron layer on cooling: image charges weaken the Coulomb repulsion between distant sites, and once the hops become long enough the Efros--Shklovskii law gives way to Mott's. The six problems below derive the temperature at which this happens and apply it to your quantum well.

I use SI units, $e>0$, and site energies $E$ measured from the chemical potential. The layer has zero thickness and lies at distance $D$ below a plane metal gate. A uniform dielectric of relative permittivity $\varepsilon_r$ fills the whole half-space under the gate. I write
\begin{equation}
K=\frac{e^2}{4\pi\varepsilon_r\varepsilon_0},
\label{K}
\end{equation}
so that $K/r$ is the repulsion of two electrons in an unbounded dielectric of this permittivity. Localised wave functions fall off as $e^{-r/a}$, and the tunnelling probability as $e^{-2r/a}$.

\subsection*{Problem 1: What does the gate leave of the repulsion?}

Find the interaction energy $V(r)$ of two electrons in the layer at separation $r$, and its form for $r\gg 2D$.

\textbf{Solution.} Put a charge $+e$ at height $D$ above the gate plane, opposite an electron. Every point of the plane is equally far from the electron and from this image, so their potentials cancel there. By the uniqueness theorem, the pair gives the field in the dielectric. The image lies $2D$ above the layer, hence
\begin{equation}
V(r)=K\left[\frac1r-\frac{1}{\sqrt{r^2+4D^2}}\right].
\label{V}
\end{equation}
The ratio to the bare repulsion,
\begin{equation}
\frac{V(r)}{K/r}=1-\frac{r}{\sqrt{r^2+4D^2}},
\end{equation}
falls steadily with $r$, from 1 at $r\to0$ to 0.293 at $r=2D$. Expanding the square root for $r\gg2D$ gives
\begin{equation}
V(r)\simeq\frac{2KD^2}{r^3}.
\label{tail}
\end{equation}
The length $2D$ therefore separates a Coulomb region from a dipolar one.

\subsection*{Problem 2: What does a hop of length $r$ cost?}

Use the stability of the ground state to estimate the density of states near $E=0$, and from it the activation energy $\Delta(r)$ of a hop.

\textbf{Solution.} Moving an electron from an occupied site $i$ to an empty site $j$ changes the total energy by $E_j-E_i-V(r_{ij})$. In the ground state this cannot be negative. If both sites lie in the band $|E|<w$, then $E_j-E_i<2w$, and therefore $V(r_{ij})<2w$.

In the Coulomb region this means $r_{ij}>K/(2w)$. My first model premise is that the band holds one state per disc of this smallest radius. The number of states per area in the band and the density of states are then
\begin{equation}
N(w)=\frac{4w^2}{\pi K^2},\qquad g(E)=\frac{4|E|}{\pi K^2}.
\label{gap}
\end{equation}
This is the linear Coulomb gap. It presupposes that disorder supplies at least this density of states before the interaction acts.

In the dipolar region, \eqref{tail} gives $r_{ij}>(KD^2/w)^{1/3}$. The same count yields $N\propto w^{2/3}$ and $g\propto |E|^{-1/3}$, which grows towards $E=0$. The dipolar tail thus does not force the density of states to vanish.

My second premise replaces the smooth change between the regions by a sharp one. The gap \eqref{gap} holds down to the half-width $w_D=K/(4D)$, where the disc radius equals $2D$. The states inside $|E|<w_D$, of which there are $N(w_D)=1/(4\pi D^2)$ per area, are spread evenly:
\begin{equation}
g_D=\frac{N(w_D)}{2w_D}=\frac{1}{2\pi DK}.
\label{floor}
\end{equation}

My third premise is the hopping rule: a hop of length $r$ uses the narrowest band with one state in the disc of radius $r$, so $\pi r^2N(w)=1$, and it costs the band width $\Delta=2w$. With $N=4w^2/(\pi K^2)$ above $w_D$ and $N=2g_Dw$ below it,
\begin{equation}
\Delta(r)=
\begin{cases}
K/r, & r\le 2D,\\[2pt]
2DK/r^2, & r\ge 2D.
\end{cases}
\label{cost}
\end{equation}
Both lines give $K/(2D)$ at $r=2D$.

\subsection*{Problem 3: When does the Coulomb-gap hop reach $2D$?}

Take the resistivity as $\rho=\rho_0e^{S}$ with constant $\rho_0$, where $S$ is the least value of
\begin{equation}
s(r)=\frac{2r}{a}+\frac{\Delta(r)}{k_BT}.
\label{s}
\end{equation}
Minimise $s$ on the inner branch $r\le2D$, and find the temperature at which the hop length equals $2D$.

\textbf{Solution.} With $\Delta=K/r$, the condition $s'(r)=0$ reads $2/a=K/(r^2k_BT)$. Since $s''>0$, it marks a minimum. The hop length and the exponent are
\begin{equation}
r_E=\sqrt{\frac{Ka}{2k_BT}}=\frac a4\left(\frac{T_{\mathrm{ES}}}{T}\right)^{1/2},\qquad
S_E=\left(\frac{T_{\mathrm{ES}}}{T}\right)^{1/2},\qquad
k_BT_{\mathrm{ES}}=\frac{8K}{a}.
\label{ES}
\end{equation}
Setting $r_E=2D$ gives
\begin{equation}
T_D=T_{\mathrm{ES}}\left(\frac{a}{8D}\right)^2=\frac{Ka}{8k_BD^2}.
\label{TD}
\end{equation}
The inner minimum lies inside its branch for $T>T_D$. For $T\le T_D$, $s$ falls all the way to $r=2D$.

\subsection*{Problem 4: Which law holds for longer hops?}

Minimise $s$ on the outer branch $r\ge2D$.

\textbf{Solution.} With $\Delta=2DK/r^2$, the condition $s'(r)=0$ reads $2/a=4DK/(r^3k_BT)$, and again $s''>0$. Hence
\begin{equation}
r_M=\left(\frac{2DKa}{k_BT}\right)^{1/3}.
\end{equation}
At this length the activation term equals $r_M/a$, half of the tunnelling term, so that
\begin{equation}
S_M=\frac{3r_M}{a}=\left(\frac{T_M}{T}\right)^{1/3},\qquad
k_BT_M=\frac{54DK}{a^2}=\frac{27}{\pi g_Da^2}.
\label{Mott}
\end{equation}
This is Mott's law in two dimensions, with the density of states \eqref{floor} set by the gate. Comparing $r_M$ with $2D$ and using \eqref{TD},
\begin{equation}
r_M=2D\left(\frac{2T_D}{T}\right)^{1/3},
\label{rM}
\end{equation}
so the outer minimum lies inside its branch for $T<2T_D$.

\subsection*{Problem 5: Where does the layer switch?}

Between $T_D$ and $2T_D$ both minima exist. Find the temperature $T_c$ at which they are equally deep, and the change in the measured activation energy there.

\textbf{Solution.} Let $t=T/T_D$. From \eqref{ES}, \eqref{TD} and \eqref{rM},
\begin{equation}
S_E=\frac{8D}{a}\,t^{-1/2},\qquad
S_M=\frac{6D}{a}\left(\frac2t\right)^{1/3},\qquad
\frac{S_E}{S_M}=\frac{4}{3\cdot2^{1/3}}\,t^{-1/6}.
\end{equation}
The ratio falls with $t$ and equals 1 at $t=(4/3)^6/4$. Therefore
\begin{equation}
T_c=\frac{4^5}{3^6}\,T_D=\frac{4^5}{3^6}\,T_{\mathrm{ES}}\left(\frac{a}{8D}\right)^2.
\label{Tc}
\end{equation}
The factor $4^5/3^6$ is 1.40, which lies between 1 and 2, as it must for both minima to exist. Below $T_c$ the Mott minimum is the deeper one. This remains so below $T_D$, where $s$ falls along the whole inner branch and on to $r_M$. Above $2T_D$ the outer branch rises from $r=2D$, and the Efros--Shklovskii minimum stands alone.

On cooling through $T_c$ the hop length jumps from $27D/16$ to $9D/4$, while the exponent keeps the value
\begin{equation}
S(T_c)=\frac{27D}{4a}.
\label{Sc}
\end{equation}
You can read the switch from the local activation energy
\begin{equation}
W=\frac{d\ln\rho}{d(1/k_BT)}.
\end{equation}
It equals $S_Ek_BT/2$ above $T_c$ and $S_Mk_BT/3$ below. At $T_c$ these are
\begin{equation}
W_E=\frac{16K}{27D},\qquad W_M=\frac{32K}{81D}=\frac23\,W_E.
\label{W}
\end{equation}
The resistivity is continuous, and its activation energy drops by one third. The drop occurs because two separate minima of $s$ exchange order at $T_c$.

\subsection*{Problem 6: Your quantum well}

Apply the result to a Si/SiGe quantum well 50~nm below a global gate. Give the switching temperature, the exponent there, and the error made at 1~K by continuing the Efros--Shklovskii law.

\textbf{Solution.} I model the well, its barriers and the cap as one dielectric with $\varepsilon_r=$ 11.7, the compiled static value for silicon at 300~K (Ioffe Institute), and I assume that it holds at the hopping temperatures too. The localisation length is an assumed $a=$ 25~nm. The numbers below are therefore results of this model.

Equations \eqref{ES}, \eqref{TD}, \eqref{Mott} and \eqref{Tc} give
\begin{center}
\begin{tabular}{ll}
Efros--Shklovskii temperature $T_{\mathrm{ES}}$ & 457~K\\
Mott temperature $T_M$ & 6170~K\\
hop length reaches $2D$ at $T_D$ & 1.79~K\\
switching temperature $T_c$ & 2.51~K
\end{tabular}
\end{center}
At $T_c$ the exponent is 13.5, and the activation energy drops from 1.46~meV to 0.972~meV.

At 4~K the layer is on the Efros--Shklovskii side, with a hop length of 66.8~nm and an exponent of 10.7. The band edge for this hop is $w=K/(2r_E)$, so the linear gap requires a density of states from disorder of at least $2/(\pi Kr_E)$, which is 0.0774~eV$^{-1}$\,nm$^{-2}$. Cooling lengthens $r_E$ and lowers this requirement.

At 1~K the layer is on the Mott side, with $S_M=$ 18.3. The continued Efros--Shklovskii law would give 21.4, and so a resistivity too large by a factor of 20.8.

You need not know $a$ beforehand. A fit of $\ln\rho$ against $T^{-1/2}$ above the switch gives $T_{\mathrm{ES}}$, and eliminating $a$ with the last relation in \eqref{ES} turns \eqref{Tc} into
\begin{equation}
T_c=\frac{4^5}{3^6}\,\frac{1}{T_{\mathrm{ES}}}\left(\frac{K}{k_BD}\right)^2.
\label{fit}
\end{equation}
At fixed $\varepsilon_r$ and $a$, a second device with twice the gate distance has the same $T_{\mathrm{ES}}$ and one quarter of the switching temperature. That pair of devices tests whether the gate causes the change of law.